**Maximum Stark shift of an interlayer exciton**

An exciton with perpendicular charge separation *d* in a local perpendicular field *F* shifts by at most *edF*, where *e* is the elementary charge, as long as the separation is fixed. For *d* = 0.6 nm and *F* = 0.1 V/nm the program prints 60.0 meV, downward for a dipole along the field and upward for a dipole against it. It asserts that direct quadrature over extended charge clouds of unequal width gives the same shifts. It then mixes the interlayer exciton with an intralayer exciton that lies higher by a detuning Δ at zero field and is coupled to it by *t*. Matrix diagonalization is used to assert the formula for the interlayer weight, the link between this weight and the shift, and the bound *edF* over a range of Δ and *t*. For Δ = 50 meV and *t* = 20 meV the lower level shifts by −56.51 meV and +41.40 meV in the two field directions. A finite-difference model of two hard-walled layers gives a further lowering of 0.075 meV from distortion of the clouds, and the program asserts that it has the same sign for both dipole directions and grows as the square of the field.

## Numerical check

```python
"""Stark shift of an interlayer exciton in a perpendicular local field.

Result under test: a rigid, fully charge-separated exciton shifts by
-e*d*F (dipole along the field) or +e*d*F (dipole against it), and mixing
with an intralayer exciton of zero dipole can only reduce the size.

Symbols: d = perpendicular electron-hole separation (nm),
F = local field along +z (V/nm), potential phi(z) = -F*z (V),
detuning = intralayer minus interlayer energy at zero field (meV),
t = coupling of the two exciton states (meV).
An elementary charge times one volt is one electronvolt.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

d = 0.6
F = 0.1

# Main result, evaluated in SI units
shift_joule = const.e * (d * 1e-9) * (F * 1e9)
shift_max = shift_joule / const.e * 1e3  # meV


# Energy of extended charge clouds by direct quadrature
def cloud_energy(center, width, charge_sign, field):
    """Energy in meV of a normalized cosine-squared cloud."""
    def integrand(z):
        density = 2 / width * np.cos(np.pi * (z - center) / width) ** 2
        return charge_sign * density * (-field * z)
    value, _ = quad(integrand, center - width / 2, center + width / 2,
                    epsabs=1e-12)
    return 1e3 * value


def exciton_energy(z_hole, z_electron, field):
    return (cloud_energy(z_hole, 0.50, +1, field)
            + cloud_energy(z_electron, 0.35, -1, field))


shift_along = exciton_energy(+d / 2, -d / 2, F)
shift_against = exciton_energy(-d / 2, +d / 2, F)
assert abs(shift_along + shift_max) < 1e-7
assert abs(shift_against - shift_max) < 1e-7


# Mixing of the interlayer and intralayer excitons
def mixed_states(field, detuning, t):
    matrix = np.array([[-1e3 * d * field, t], [t, detuning]])
    return np.linalg.eigh(matrix)


def weight_formula(field, detuning, t):
    delta = detuning + 1e3 * d * field
    return 0.5 * (1 + delta / np.sqrt(delta**2 + 4 * t**2))


detuning, t = 50.0, 20.0
fields = [-F, 0.0, F]
levels, weights = [], []
for field in fields:
    energies, vectors = mixed_states(field, detuning, t)
    levels.append(energies[0])
    weights.append(vectors[0, 0] ** 2)
    assert abs(weights[-1] - weight_formula(field, detuning, t)) < 1e-12

mixed_shifts = [level - levels[1] for level in levels]
for field, shift in zip(fields, mixed_shifts):
    integral, _ = quad(weight_formula, 0, field, args=(detuning, t))
    assert abs(shift + 1e3 * d * integral) < 1e-7

# Bound for both levels, both field directions and many parameters
largest_shift = 0.0
for trial_detuning in np.linspace(-100, 100, 41):
    for trial_t in np.linspace(1, 40, 40):
        start = mixed_states(0.0, trial_detuning, trial_t)[0]
        for field in (-F, F):
            end = mixed_states(field, trial_detuning, trial_t)[0]
            largest_shift = max(largest_shift, np.max(np.abs(end - start)))
assert largest_shift <= shift_max + 1e-9
assert largest_shift > 0.999 * shift_max

# Distortion of each carrier inside a hard-walled layer
well_width = 0.6
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e18  # eV nm^2


def well_level(center, charge_sign, field, points=300):
    """Lowest level in meV of one carrier, by finite differences."""
    step = well_width / (points + 1)
    z = center - well_width / 2 + step * np.arange(1, points + 1)
    diagonal = hbar2_over_m / step**2 - charge_sign * field * z
    off_diagonal = np.full(points - 1, -hbar2_over_m / (2 * step**2))
    level = eigh_tridiagonal(diagonal, off_diagonal, eigvals_only=True,
                             select="i", select_range=(0, 0))[0]
    return 1e3 * level


def distortion_energy(direction, field):
    """Shift beyond the rigid-cloud value; direction is +1 or -1."""
    z_hole, z_electron = direction * d / 2, -direction * d / 2
    total = (well_level(z_hole, +1, field) - well_level(z_hole, +1, 0.0)
             + well_level(z_electron, -1, field)
             - well_level(z_electron, -1, 0.0))
    return total + direction * 1e3 * d * field


extra_along = distortion_energy(+1, F)
extra_against = distortion_energy(-1, F)
extra_double = distortion_energy(+1, 2 * F)
assert extra_along < 0 and extra_against < 0
assert abs(extra_along - extra_against) < 1e-4
# Small deviations from 4 come from higher orders and rounding
assert abs(extra_double / extra_along - 4) < 0.02
assert abs(extra_along) < 0.01 * shift_max

print(f"Perpendicular charge separation: {d:.1f} nm")
print(f"Local field: {F:.1f} V/nm")
print(f"Potential drop between the charges: {d * F:.2f} V")
print(f"Maximum Stark shift, size: {shift_max:.1f} meV")
print(f"Maximum Stark shift, size: {shift_joule:.3e} J")
print(f"Quadrature, dipole along field: {shift_along:+.1f} meV")
print(f"Quadrature, dipole against field: {shift_against:+.1f} meV")
print(f"Total change on field reversal: "
      f"{shift_against - shift_along:.1f} meV")
print(f"Mixing model, detuning: {detuning:.1f} meV")
print(f"Mixing model, coupling: {t:.1f} meV")
for field, level, weight, shift in zip(fields, levels, weights,
                                       mixed_shifts):
    print(f"Field {field:+.1f} V/nm: lower level {level:.2f} meV")
    print(f"  interlayer weight {weight:.3f} (no unit)")
    print(f"  shift from zero field {shift:.2f} meV")
print(f"Largest shift in parameter scan: {largest_shift:.3f} meV")
print(f"Layer well width: {well_width:.1f} nm")
print(f"Distortion energy, dipole along field: {extra_along:.3f} meV")
print(f"Distortion energy, dipole against field: {extra_against:.3f} meV")
print(f"Distortion ratio on doubling field: "
      f"{extra_double / extra_along:.2f} (no unit)")
print("all tests passed")
```

Running it gives:

```
Perpendicular charge separation: 0.6 nm
Local field: 0.1 V/nm
Potential drop between the charges: 0.06 V
Maximum Stark shift, size: 60.0 meV
Maximum Stark shift, size: 9.613e-21 J
Quadrature, dipole along field: -60.0 meV
Quadrature, dipole against field: +60.0 meV
Total change on field reversal: 120.0 meV
Mixing model, detuning: 50.0 meV
Mixing model, coupling: 20.0 meV
Field -0.1 V/nm: lower level 34.38 meV
  interlayer weight 0.379 (no unit)
  shift from zero field 41.40 meV
Field +0.0 V/nm: lower level -7.02 meV
  interlayer weight 0.890 (no unit)
  shift from zero field 0.00 meV
Field +0.1 V/nm: lower level -63.52 meV
  interlayer weight 0.970 (no unit)
  shift from zero field -56.51 meV
Largest shift in parameter scan: 59.996 meV
Layer well width: 0.6 nm
Distortion energy, dipole along field: -0.075 meV
Distortion energy, dipole against field: -0.075 meV
Distortion ratio on doubling field: 4.00 (no unit)
all tests passed
```
